# Appendix: How many quanta the microcanonical oscillator entropy needs

## The result and its assumption

Consider $N$ distinguishable, equal, uncoupled harmonic oscillators of angular frequency $\omega$ that share $M$ quanta. The energy $E=M\hbar\omega$ is counted from the ground state, $k$ is Boltzmann's constant, and $m=M/N$. The number of states is

$$W=\frac{(M+N-1)!}{M!\,(N-1)!}.$$

The usual entropy follows from $\ln n!\simeq n\ln n-n$ and from replacing $N-1$ by $N$:

$$\frac{S_0}{Nk}=s(m)=(1+m)\ln(1+m)-m\ln m .$$

With $1/T=\partial S/\partial E$ and $x=\hbar\omega/kT$, this gives $x=\ln[(1+m)/m]$, hence

$$m=m_0(x)=\frac{1}{e^{x}-1},\qquad \frac{C_0}{Nk}=c(x)=\frac{x^2e^x}{(e^x-1)^2}.$$

For $m\gg1$ the entropy tends to $Nk[1+\ln m]$, the classical form.

The assumption examined here is that **both** $N$ and $M$ are large. It enters where the short Stirling form is applied to $M!$. A large $N$ does not secure it, because $M=Nm$ can be small when $m\ll1$.

## The first correction to the entropy

Write

$$W=\frac{N}{M+N}\,\frac{(M+N)!}{M!\,N!}$$

and keep the next Stirling term, $\ln n!\simeq n\ln n-n+\tfrac12\ln(2\pi n)$. The three factorials contribute $\tfrac12\ln[(M+N)/(2\pi MN)]$ beyond $Ns(m)$, and the prefactor contributes $\ln[N/(M+N)]$. Their sum gives

$$\frac{S}{k}=Ns(m)-\tfrac12\ln\!\left[2\pi N m(1+m)\right],$$

with a remainder that vanishes as $M$ and $N$ grow.

## Temperature, energy and heat capacity

For finite $M$, let gamma functions continue the factorials between integers, and keep $1/T=\partial S/\partial E$ as the definition of temperature. Differentiation with respect to $M$ at fixed $N$ gives

$$x=\ln\frac{1+m}{m}-\delta,\qquad \delta=\frac{1}{2M}+\frac{1}{2(M+N)}=\frac{1+2m}{2Nm(1+m)} .$$

At given energy, the corrected temperature is therefore higher than the leading one.

To find the energy at given temperature, set $m=m_0+\mu/N$. Since the derivative of $\ln[(1+m)/m]$ is $-1/[m(1+m)]$, the terms of order $1/N$ require $\mu=-(m_0+\tfrac12)$. Thus

$$M=(N-1)\,m_0-\tfrac12 .$$

Adding the zero-point energy $N\hbar\omega/2$ makes the meaning plain:

$$E+\tfrac12N\hbar\omega=(N-1)\,\hbar\omega\left(m_0+\tfrac12\right).$$

To this order, fixing the total energy removes the mean energy of one oscillator, zero-point part included. The heat capacity becomes $C=(N-1)\,k\,c(x)$. In the classical limit $x\to0$ the right-hand side of the energy relation tends to $(N-1)kT$.

## Size for Si–H stretch modes

Take a model hydrogen-terminated silicon surface on which each Si–H bond carries one stretch oscillator. The assumed wavenumber is 2100 cm$^{-1}$. The modes of a patch exchange energy with one another but are isolated from the substrate. Three patches have the same $m$, so the leading theory assigns all of them the temperature 298.4 K.

| $N$ | $M$ | $S_0/k$ | $(S-S_0)/k$ | $\lvert S-S_0\rvert/S_0$ (%) | $T-T_0$ (K) |
|---|---|---|---|---|---|
| 100000 | 4 | 44.5 | −1.61 | 3.62 | 3.73 |
| 1000000 | 40 | 445 | −2.76 | 0.621 | 0.369 |
| 10000000 | 400 | 4450 | −3.91 | 0.0880 | 0.0368 |

Here $T_0$ is the leading temperature and $T$ follows from the corrected $x$. At fixed $m$, $\delta$ falls as $1/M$.

For the smallest patch, differentiating $\ln W$ without the Stirling expansion gives a temperature shift of 3.57 K, which can be compared with the first row. At the corrected temperature of that row, the leading formula $Nm_0$ predicts 4.53 quanta, although the patch holds 4.

The effect on the heat capacity depends on what is held fixed:

- **At given energy**, the corrected temperature must be inserted. The ratio $(N-1)c(x)/[Nc(x_0)]$, with $x_0=\hbar\omega/kT_0$, exceeds one by 10.5 percent for the smallest patch.
- **At given temperature**, the relative correction of first order is $-1/N$, in an expansion at fixed $m$. For the smallest patch this term is outweighed by higher orders: the unexpanded $W$ gives a heat capacity 0.20 percent above $Nk\,c(x)$ at the same temperature.

In this model the criterion for the leading entropy is thus set by the number of quanta. A patch with 100000 bonds still shows a temperature shift of 1.25 percent, because it holds 4 quanta.